**One-way thermal velocity of nondegenerate carriers**

The program tests the result v_T = √(2kT/(πm)), the mean of v_x over carriers with v_x > 0 in a Maxwellian, where k is the Boltzmann constant, T the temperature and m the isotropic effective mass. It asserts that quadrature of the two half-range integrals and their quotient agrees with the closed forms for three pairs of mass and temperature. It also asserts the values of three related averages: the root-mean-square component, the mean speed in three dimensions (2v_T) and the mean over carriers crossing a plane (πv_T/2). An explicit sum over two-dimensional wavevectors with Fermi occupation is compared with v_T at low density, with the drain-bias law v_T tanh(qV_D/2kT), where q is the elementary charge and V_D the drain voltage, and with the Fermi-integral formula at three forward densities. The first density correction is asserted separately at small filling. For m equal to 0.20 free-electron masses and T = 300 K, the output gives v_T = 1.20 × 10⁵ m/s. The forward velocity exceeds v_T by 0.14 %, 1.36 % and 13.96 % at forward densities of 10¹⁴, 10¹⁵ and 10¹⁶ m⁻², which shows how the nondegenerate formula loses accuracy as the layer fills.

## Program and output

```python
# Result under test: the mean forward velocity of nondegenerate carriers is
#     v_T = sqrt(2 k T / (pi m)),
# the average of v_x over carriers with v_x > 0 in a Maxwellian.
# k: Boltzmann constant, T: temperature, m: isotropic effective mass.
# Also tested: related averages, the effect of drain bias, and the
# correction for Fermi occupation in a two-dimensional layer with one
# valley and spin degeneracy two.
# eta: (Fermi level - band edge)/kT; u: q*(drain bias)/kT.
import numpy as np
from scipy.constants import k as k_B, hbar, m_e, e as q_e
from scipy.integrate import quad
from scipy.special import expit, gamma


def thermal_velocity(mass, temp):
    return np.sqrt(2 * k_B * temp / (np.pi * mass))


def half_range_moment(power, mass, temp):
    """Integral of v**power * exp(-m v^2 / 2kT) over v > 0, by quadrature."""
    scale = np.sqrt(k_B * temp / mass)
    value, _ = quad(lambda s: s**power * np.exp(-s * s / 2), 0, 12,
                    epsabs=1e-13, epsrel=1e-12)
    return value * scale**(power + 1)


def forward_state_sum(eta, mass, temp):
    """Density and particle flux of states with kx > 0, summed over k."""
    k_scale = np.sqrt(mass * k_B * temp) / hbar
    dkx, dky = 0.01 * k_scale, 0.1 * k_scale
    kx = (np.arange(1100) + 0.5) * dkx
    ky = (np.arange(-110, 110) + 0.5) * dky
    energy = hbar**2 * (kx[:, None]**2 + ky[None, :]**2) / (2 * mass)
    occupation = expit(eta - energy / (k_B * temp))
    weight = 2 * dkx * dky / (2 * np.pi)**2
    density = weight * occupation.sum()
    flux = weight * ((hbar * kx / mass)[:, None] * occupation).sum()
    return density, flux


def fermi_half(eta):
    """Fermi integral of order 1/2, tending to exp(eta) at low density."""
    value, _ = quad(lambda s: 2 * s * s * expit(eta - s * s), 0, 9,
                    epsabs=1e-14, epsrel=1e-12)
    return value / gamma(1.5)


def degeneracy_factor(filling):
    """Forward velocity over v_T; filling = ln(1 + exp(eta))."""
    return fermi_half(np.log(np.expm1(filling))) / filling


mass_ratio, T = 0.20, 300.0
m = mass_ratio * m_e
kT = k_B * T
v_T = thermal_velocity(m, T)

# Half-range integrals and their quotient, for several masses and temperatures
for ratio, temp in [(0.05, 77.0), (0.20, 300.0), (1.0, 450.0)]:
    mass = ratio * m_e
    top = half_range_moment(1, mass, temp)
    bottom = half_range_moment(0, mass, temp)
    assert np.isclose(top, k_B * temp / mass, rtol=1e-9)
    assert np.isclose(bottom, np.sqrt(np.pi * k_B * temp / (2 * mass)),
                      rtol=1e-9)
    assert np.isclose(top / bottom, thermal_velocity(mass, temp), rtol=1e-9)

A = half_range_moment(1, m, T)
B = half_range_moment(0, m, T)

# Other averages that are easily confused with v_T
mean_speed_3d = half_range_moment(3, m, T) / half_range_moment(2, m, T)
crossing_average = half_range_moment(2, m, T) / half_range_moment(1, m, T)
rms_component = np.sqrt(half_range_moment(2, m, T) / half_range_moment(0, m, T))
assert np.isclose(mean_speed_3d, 2 * v_T, rtol=1e-9)
assert np.isclose(crossing_average, np.pi / 2 * v_T, rtol=1e-9)
assert np.isclose(rms_component, np.sqrt(kT / m), rtol=1e-9)

# Low-density limit of the sum over quantum states.
# The midpoint sum has a relative error of a few parts per million.
n_low, flux_low = forward_state_sum(-12.0, m, T)
assert np.isclose(flux_low / n_low, v_T, rtol=2e-5)

# Drain bias: backward states are filled from a Fermi level lower by u
bias_rows = []
for u in [0.0, 1.0, 2.0, 5.0, 10.0]:
    n_back, flux_back = forward_state_sum(-12.0 - u, m, T)
    mean_velocity = (flux_low - flux_back) / (n_low + n_back)
    assert abs(mean_velocity / v_T - np.tanh(u / 2)) < 2e-5
    bias_rows.append((u, mean_velocity / v_T))

# Fermi occupation: density and velocity against the closed forms
N_plus = m * kT / (2 * np.pi * hbar**2)
density_rows = []
for n_forward in [1e14, 1e15, 1e16]:
    y = n_forward / N_plus
    eta = np.log(np.expm1(y))
    n_sum, flux_sum = forward_state_sum(eta, m, T)
    assert np.isclose(n_sum, n_forward, rtol=1e-6)
    assert np.isclose(flux_sum / n_sum, v_T * degeneracy_factor(y), rtol=2e-5)
    density_rows.append((n_forward, y, eta, flux_sum / n_sum, flux_sum))
assert density_rows[0][3] < density_rows[1][3] < density_rows[2][3]

# First correction in the filling; the next term is of relative order y
first_coefficient = 0.5 - 1 / np.sqrt(8)
small_y = 0.01
measured_coefficient = (degeneracy_factor(small_y) - 1) / small_y
assert np.isclose(measured_coefficient, first_coefficient, rtol=2e-3)

# Current per width at the lowest density, where degeneracy is weak
n_example = density_rows[0][0]
current_formula = q_e * n_example * v_T
current_sum = q_e * density_rows[0][4]
assert np.isclose(current_formula, current_sum, rtol=2e-3)

print(f"effective mass / free-electron mass = {mass_ratio:.2f}")
print(f"effective mass m = {m:.4e} kg")
print(f"temperature T = {T:.0f} K")
print(f"thermal energy kT = {kT:.4e} J")
print(f"numerator integral A = {A:.4e} m^2/s^2")
print(f"denominator integral B = {B:.4e} m/s")
print(f"quotient A/B by quadrature = {A / B:.4e} m/s")
print(f"v_T from the formula = {v_T:.4e} m/s")
print(f"v_T converted = {v_T * 100:.4e} cm/s")
print(f"rms of one velocity component = {rms_component:.4e} m/s")
print(f"average over carriers crossing a plane = {crossing_average:.4e} m/s")
print(f"mean speed in three dimensions = {mean_speed_3d:.4e} m/s")
print(f"low-density state sum, forward velocity = {flux_low / n_low:.4e} m/s")
print("drain bias: mean velocity of all carriers / v_T, from state sum")
for u, relative_velocity in bias_rows:
    print(f"  u = {u:4.1f}: {relative_velocity:.4f}")
print(f"forward density scale N_plus = {N_plus:.4e} m^-2")
print(f"first correction coefficient, formula = {first_coefficient:.4f}")
print(f"same coefficient measured at y = {small_y:.2f}: "
      f"{measured_coefficient:.4f}")
print("Fermi occupation, from state sum:")
for n_forward, y, eta, velocity, _ in density_rows:
    print(f"  n_plus = {n_forward:.0e} m^-2: y = {y:.5f}, eta = {eta:.3f}")
    print(f"    velocity = {velocity:.4e} m/s, "
          f"excess over v_T = {100 * (velocity / v_T - 1):.2f} %")
print(f"current per width at n_plus = {n_example:.0e} m^-2:")
print(f"  from q n_plus v_T = {current_formula:.4f} A/m")
print(f"  from state sum = {current_sum:.4f} A/m")
print("done: every assertion held")
```

Output:

```
effective mass / free-electron mass = 0.20
effective mass m = 1.8219e-31 kg
temperature T = 300 K
thermal energy kT = 4.1419e-21 J
numerator integral A = 2.2735e+10 m^2/s^2
denominator integral B = 1.8897e+05 m/s
quotient A/B by quadrature = 1.2030e+05 m/s
v_T from the formula = 1.2030e+05 m/s
v_T converted = 1.2030e+07 cm/s
rms of one velocity component = 1.5078e+05 m/s
average over carriers crossing a plane = 1.8897e+05 m/s
mean speed in three dimensions = 2.4061e+05 m/s
low-density state sum, forward velocity = 1.2031e+05 m/s
drain bias: mean velocity of all carriers / v_T, from state sum
  u =  0.0: 0.0000
  u =  1.0: 0.4621
  u =  2.0: 0.7616
  u =  5.0: 0.9866
  u = 10.0: 0.9999
forward density scale N_plus = 1.0799e+16 m^-2
first correction coefficient, formula = 0.1464
same coefficient measured at y = 0.01: 0.1465
Fermi occupation, from state sum:
  n_plus = 1e+14 m^-2: y = 0.00926, eta = -4.677
    velocity = 1.2047e+05 m/s, excess over v_T = 0.14 %
  n_plus = 1e+15 m^-2: y = 0.09260, eta = -2.333
    velocity = 1.2194e+05 m/s, excess over v_T = 1.36 %
  n_plus = 1e+16 m^-2: y = 0.92600, eta = 0.422
    velocity = 1.3710e+05 m/s, excess over v_T = 13.96 %
current per width at n_plus = 1e+14 m^-2:
  from q n_plus v_T = 1.9275 A/m
  from state sum = 1.9301 A/m
done: every assertion held
```
